# Polar field and band lineup in LaAlO3 films on SrTiO3: verification in Python

```python
"""
Result under test: for LaAlO3 on TiO2-terminated SrTiO3 (001), with aligned
valence edges, the film valence edge rises by
    step = e^2 c / (2 a^2 eps0 eps_r)   per unit cell,
and reaches the substrate conduction edge at n_c = gap / step, 3 < n_c < 4.
a: in-plane lattice constant, c: film cell height, eps_r: film permittivity,
n: number of film cells, N0 = 1/(2 a^2): polar charge density / e.
Internal units: nm, eV, V; densities in nm^-2.
Material parameters are rough typical values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar

e = const.e
Q = e / const.epsilon_0 * 1e9                       # e/eps0 in V nm
HB2M = const.hbar**2 / const.m_e / e * 1e18         # hbar^2/m_e in eV nm^2

a, c = 0.3905, 0.379
eps_film, eps_sub = 24.0, 300.0
gap_sub, gap_film = 3.2, 5.6
poisson_ratio = 0.24
breakdown_MVcm = 5.0
temperature = 300.0
attempt_rate = 1e13

N0 = 1 / (2 * a**2)
field = Q * N0 / eps_film                           # V/nm
step = field * c                                    # eV per cell
n_c = gap_sub / step


def ion_potential_drop(n, m):
    """Potential below minus above an m x m patch of n cells of point ions."""
    ions = [(3, 0, 0, .25), (-2, .5, .5, .25), (3, .5, .5, .75),
            (-2, .5, 0, .75), (-2, 0, .5, .75)]
    cells = np.arange(m) - m // 2
    below, above = -3 * a, n * c + 3 * a
    total = 0.0
    for layer in range(n):
        for charge, fx, fy, fz in ions:
            x = (cells + fx) * a
            y = (cells + fy) * a
            r2 = x[:, None]**2 + y[None, :]**2
            z = (layer + fz) * c
            total += charge * np.sum(1 / np.sqrt(r2 + (z - below)**2)
                                     - 1 / np.sqrt(r2 + (z - above)**2))
    return Q * total / (4 * np.pi)


# Point ions without screening; extrapolation removes the 1/width edge error.
bare_sum = 2 * ion_potential_drop(4, 400) - ion_potential_drop(4, 200)
bare_formula = 4 * step * eps_film
assert abs(bare_sum / bare_formula - 1) < 5e-4


def poisson_stack(n, eps_r):
    """Finite-volume Poisson solution: substrate, film, vacuum."""
    per_cell = 40
    h = c / per_cell
    pad = 2 * per_cell
    size = 2 * pad + n * per_cell + 1
    mid = np.arange(size - 1) + 0.5
    eps = np.where(mid < pad, eps_sub,
                   np.where(mid < pad + n * per_cell, eps_r, 1.0))
    matrix = np.zeros((size, size))
    for i, permittivity in enumerate(eps):
        k = permittivity / h
        matrix[i, i] += k
        matrix[i + 1, i + 1] += k
        matrix[i, i + 1] -= k
        matrix[i + 1, i] -= k
    source = np.zeros(size)
    for layer in range(n):
        start = pad + layer * per_cell
        source[start + per_cell // 4] += Q / a**2
        source[start + 3 * per_cell // 4] -= Q / a**2
    matrix[0, :] = 0
    matrix[0, 0] = 1
    source[0] = 0
    phi = np.linalg.solve(matrix, source)
    substrate_field = np.max(np.abs(np.diff(phi[:pad + 1]))) / h
    return -phi[-1], substrate_field                # electron energy rise


rises = {}
for n in (1, 2, 3, 4):
    rises[n], substrate_field = poisson_stack(n, eps_film)
    assert abs(rises[n] - n * step) < 1e-7
    assert substrate_field < 1e-7
assert gap_sub - rises[3] > 0 > gap_sub - rises[4]
assert 3 < n_c < 4


def transferred_density(n, filling):
    """Minimize energy per area over transferred electrons per area."""
    def energy(density):
        value = n * c * Q * (N0 - density)**2 / (2 * eps_film)
        value += gap_sub * density
        if filling:                                # electrons and holes, mass 1
            value += np.pi * HB2M * density**2
        return value
    return minimize_scalar(energy, bounds=(0, N0), method="bounded",
                           options={"xatol": 1e-10}).x


density_3 = transferred_density(3, False)
density_4 = transferred_density(4, False)
density_4_filled = transferred_density(4, True)
assert density_3 < 1e-5 * N0
assert abs(density_4 - N0 * (1 - n_c / 4)) < 1e-5 * N0
assert 0 < density_4_filled < density_4

# Permittivity limits, checked with the independent Poisson solution.
eps_low, eps_high = eps_film * 3 / n_c, eps_film * 4 / n_c
assert abs(poisson_stack(3, eps_low)[0] - gap_sub) < 1e-7
assert abs(poisson_stack(4, eps_high)[0] - gap_sub) < 1e-7
# Positive offset: film valence edge lies below the substrate valence edge.
offset_low, offset_high = 3 * step - gap_sub, 4 * step - gap_sub

# Elastic contraction normal to the plane under in-plane stretch.
strain = a / c - 1
c_strained = c * (1 - 2 * poisson_ratio / (1 - poisson_ratio) * strain)
step_strained = field * c_strained
n_c_strained = gap_sub / step_strained


def hole_level(n, mass, height):
    """Top level of a tilted valence chain, from the aligned valence edge.

    Each site is placed at the outer face of its cell, a favourable choice.
    Sites on the Al-O planes lower the level by a quarter of the rise per
    cell, which puts it below the substrate gap for four cells and the
    free-electron mass.
    """
    hop = HB2M / (2 * mass * height**2)
    chain = np.diag(field * height * np.arange(1, n + 1) - 2 * hop)
    chain += hop * (np.eye(n, k=1) + np.eye(n, k=-1))
    return np.linalg.eigvalsh(chain)[-1]


assert abs(hole_level(4, 1e5, c) - rises[4]) < 1e-4
level_m1 = hole_level(4, 1.0, c)
level_m3 = hole_level(4, 3.0, c)
level_m1_strained = hole_level(4, 1.0, c_strained)

# Thermal carriers at three cells; equal electron and hole masses of 1.
# Both bands are taken as two-dimensional; electrons that spread into the
# substrate would give a higher density.
kT = const.k * temperature / e
gap_3, gap_4 = gap_sub - rises[3], gap_sub - rises[4]
thermal_density = kT / (np.pi * HB2M) * np.exp(-gap_3 / (2 * kT))
assert thermal_density < 1e-3 * N0


# Two-band WKB decay from the surface valence edge through four cells, mass 1.
def decay(x):
    above_edge = field * x
    return np.sqrt(2 * above_edge * (1 - above_edge / gap_film) / HB2M)


exponent = 2 * quad(decay, 0, 4 * c)[0]
tunnel_time = np.exp(exponent) / attempt_rate
n_film_gap = gap_film / step
assert n_film_gap > 4

print(f"In-plane lattice constant a: {a:.4f} nm")
print(f"Film cell height c: {c:.4f} nm")
print(f"Film permittivity: {eps_film:.0f} (dimensionless)")
print(f"Substrate gap: {gap_sub:.2f} eV")
print(f"Film gap, rough: {gap_film:.2f} eV")
print(f"Polar charge density N0: {N0*1e14:.3e} cm^-2")
print(f"Polarization P0: {N0*e*1e20:.2f} uC/cm2")
print(f"Bare rise, 4 cells, ion sum: {bare_sum:.2f} eV")
print(f"Bare rise, 4 cells, formula: {bare_formula:.2f} eV")
print(f"Screened film field: {field*10:.2f} MV/cm")
print(f"Rise per cell: {step:.4f} eV")
for n in rises:
    print(f"Rise from Poisson solution, {n} cells: {rises[n]:.3f} eV")
print(f"Critical cell number n_c: {n_c:.3f} cells")
print(f"Critical thickness: {n_c*c:.3f} nm")
print(f"Remaining gap, 3 cells: {gap_3:.3f} eV")
print(f"Remaining gap, 4 cells before transfer: {gap_4:.3f} eV")
print(f"Transferred density, 4 cells: {density_4*1e14:.2e} cm^-2")
print(f"Same with band filling, mass 1: {density_4_filled*1e14:.2e} cm^-2")
print(f"Permittivity giving n_c = 3: {eps_low:.2f} (dimensionless)")
print(f"Permittivity giving n_c = 4: {eps_high:.2f} (dimensionless)")
print(f"Film valence edge depth giving n_c = 3: {offset_low:.3f} eV")
print(f"Film valence edge depth giving n_c = 4: {offset_high:.3f} eV")
print(f"Cells to close the film's own gap: {n_film_gap:.2f} cells")
print(f"Poisson ratio, rough: {poisson_ratio:.2f} (dimensionless)")
print(f"In-plane film strain: {strain*100:.2f} percent")
print(f"Strained cell height: {c_strained:.4f} nm")
print(f"n_c with strained height: {n_c_strained:.3f} cells")
print(f"Hole level, 4 cells, mass 1 m_e: {level_m1:.3f} eV")
print(f"Hole level, 4 cells, mass 3 m_e: {level_m3:.3f} eV")
print(f"Hole level, mass 1 m_e and strain: {level_m1_strained:.3f} eV")
print(f"Its margin over substrate gap, sites at outer cell faces: {level_m1_strained-gap_sub:.4f} eV")
print(f"Temperature: {temperature:.0f} K")
print(f"Thermal density, 3 cells, mass 1: {thermal_density*1e14:.1e} cm^-2")
print(f"Tunnelling exponent, 4 cells, mass 1: {exponent:.1f} (dimensionless)")
print(f"Assumed attempt rate: {attempt_rate:.0e} s^-1")
print(f"Estimated tunnelling time: {tunnel_time:.1e} s")
print(f"Bulk breakdown field, rough: {breakdown_MVcm:.0f} MV/cm")
print(f"Film field / breakdown field: {field*10/breakdown_MVcm:.1f} (ratio)")
print("checks complete")
```

Printed output:

```
In-plane lattice constant a: 0.3905 nm
Film cell height c: 0.3790 nm
Film permittivity: 24 (dimensionless)
Substrate gap: 3.20 eV
Film gap, rough: 5.60 eV
Polar charge density N0: 3.279e+14 cm^-2
Polarization P0: 52.53 uC/cm2
Bare rise, 4 cells, ion sum: 89.94 eV
Bare rise, 4 cells, formula: 89.95 eV
Screened film field: 24.72 MV/cm
Rise per cell: 0.9370 eV
Rise from Poisson solution, 1 cells: 0.937 eV
Rise from Poisson solution, 2 cells: 1.874 eV
Rise from Poisson solution, 3 cells: 2.811 eV
Rise from Poisson solution, 4 cells: 3.748 eV
Critical cell number n_c: 3.415 cells
Critical thickness: 1.294 nm
Remaining gap, 3 cells: 0.389 eV
Remaining gap, 4 cells before transfer: -0.548 eV
Transferred density, 4 cells: 4.79e+13 cm^-2
Same with band filling, mass 1: 3.38e+13 cm^-2
Permittivity giving n_c = 3: 21.08 (dimensionless)
Permittivity giving n_c = 4: 28.11 (dimensionless)
Film valence edge depth giving n_c = 3: -0.389 eV
Film valence edge depth giving n_c = 4: 0.548 eV
Cells to close the film's own gap: 5.98 cells
Poisson ratio, rough: 0.24 (dimensionless)
In-plane film strain: 3.03 percent
Strained cell height: 0.3717 nm
n_c with strained height: 3.482 cells
Hole level, 4 cells, mass 1 m_e: 3.290 eV
Hole level, 4 cells, mass 3 m_e: 3.579 eV
Hole level, mass 1 m_e and strain: 3.204 eV
Its margin over substrate gap, sites at outer cell faces: 0.0039 eV
Temperature: 300 K
Thermal density, 3 cells, mass 1: 5.8e+09 cm^-2
Tunnelling exponent, 4 cells, mass 1: 15.3 (dimensionless)
Assumed attempt rate: 1e+13 s^-1
Estimated tunnelling time: 4.6e-07 s
Bulk breakdown field, rough: 5 MV/cm
Film field / breakdown field: 4.9 (ratio)
checks complete
```
